# Short planar contacts: interface resistance plus one third of film resistance

## 1. A contact that drains its current evenly

A metal pad of length $L$ and width $W$ lies on a thin semiconductor film. A current $I$ arrives through the film at one edge of the pad, $x=0$, and has left through the metal by the time it would reach the other edge, $x=L$. Suppose first that the interface is so resistive that the small voltage drops along the film hardly matter. Every part of the interface then carries the same current density, $J=I/(WL)$.

The current still in the film falls linearly, because equal lengths of contact remove equal amounts:

$$ i(x)=I\left(1-\frac{x}{L}\right). $$

Let $\rho_c$ be the specific contact resistivity, the interface voltage divided by the current density through it. Let $R_s$ be the sheet resistance of the film *under the contact*. A strip of film of length $dx$ has resistance $R_s\,dx/W$. The heat produced per second is

$$ P_{\rm int}=J^2\rho_c\,WL=I^2\frac{\rho_c}{WL}, $$

$$ P_{\rm film}=\int_0^L i^2\,\frac{R_s\,dx}{W}
=\frac{I^2R_sL}{W}\int_0^1(1-s)^2ds=\frac13\,I^2\frac{R_sL}{W}, $$

with $s=x/L$. Dividing the total by $I^2$ gives

$$ R\simeq R_i+\frac{R_f}{3},\qquad R_i=\frac{\rho_c}{WL},\qquad R_f=\frac{R_sL}{W}. $$

The factor one third is the mean square of a current that falls linearly to zero. It multiplies $R_f$, the end-to-end resistance in ohms of the film beneath the pad, and not the sheet resistance in ohms per square.

One point is unsettled. Current in the film causes a voltage drop, so the interface current cannot be quite uniform. The full solution shows how much this matters.

## 2. The equations of the contact

The assumptions are these.

- The metal is an equipotential, taken as zero.
- The interface is ohmic, with the same $\rho_c$ everywhere.
- The film is thin enough to have one potential $V(x)$ at each $x$. Its thickness $t$ must be small compared with $L$ and with the length $L_T$ defined below.
- Nothing varies across the width, and no current passes $x=L$.

Contact resistance here means $R=V(0)/I$, the film potential at the leading edge divided by the current.

Current $i$ is positive toward increasing $x$, so the potential falls in that direction. Current conservation says that the film loses what the interface takes, $(V/\rho_c)W\,dx$ in each length $dx$:

$$ \frac{dV}{dx}=-\frac{R_s}{W}\,i,\qquad \frac{di}{dx}=-\frac{W}{\rho_c}V,\qquad i(0)=I,\quad i(L)=0. $$

Differentiate the first equation and insert the second. The two minus signs cancel:

$$ \frac{d^2V}{dx^2}=\frac{V}{L_T^2},\qquad L_T=\sqrt{\frac{\rho_c}{R_s}} . $$

$L_T$ is the transfer length. The condition $i(L)=0$ means $V'(L)=0$, which selects $V=A\cosh[(L-x)/L_T]$. The slope at the front is $V'(0)=-(A/L_T)\sinh(L/L_T)$, and it must equal $-R_sI/W$. Hence

$$ A=\frac{IR_sL_T}{W\sinh(L/L_T)},\qquad
R=\frac{V(0)}{I}=\frac{R_sL_T}{W}\coth\frac{L}{L_T}. $$

Write $z=L/L_T$ and

$$ \varepsilon=z^2=\frac{R_sL^2}{\rho_c}=\frac{R_f}{R_i}. $$

Since $R_sL_T=\rho_c/L_T$, the prefactor is $R_sL_T/W=\rho_c/(WL_T)=R_i\,z$. Therefore

$$ R=R_i\,z\coth z . $$

## 3. Expansion for a short contact

A contact is short when $L\ll L_T$, which is the same as $R_f\ll R_i$. From the series of cosh and sinh,

$$ z\coth z=\frac{\cosh z}{(\sinh z)/z}
=\frac{1+\varepsilon/2+\varepsilon^2/24+\dots}{1+\varepsilon/6+\varepsilon^2/120+\dots}. $$

Call the quotient $1+a\varepsilon+b\varepsilon^2+\dots$ and multiply it by the denominator. Equal powers of $\varepsilon$ must agree with the numerator:

$$ a+\frac16=\frac12\;\Rightarrow\; a=\frac13, $$

$$ b+\frac a6+\frac1{120}=\frac1{24}\;\Rightarrow\;
b=\frac{15-3-20}{360}=-\frac1{45}. $$

So

$$ R=R_i\left(1+\frac{\varepsilon}{3}-\frac{\varepsilon^2}{45}+\dots\right)
=R_i+\frac{R_f}{3}-\frac{R_i\varepsilon^2}{45}+\dots $$

The estimate of section 1 is correct to first order in $\varepsilon$. The first correction is negative and has a small coefficient.

## 4. The same result read from the potential

All of the current crosses the interface, so $\int_0^L (W/\rho_c)V\,dx=I$. Dividing by $WL/\rho_c$ gives the mean film potential

$$ \overline V=I\frac{\rho_c}{WL}=IR_i . $$

This holds for any $L$ in the model. The interface resistance is thus the mean potential over the current, and the remainder of $R$ measures how far the front lies above the mean.

To first order, put the linear current into $dV/dx=-R_si/W$ and integrate back from the far end:

$$ V(x)=V(L)+IR_f\,\frac{(1-s)^2}{2}. $$

The mean of $(1-s)^2/2$ over the contact is $1/6$. Fixing the constant so that the mean is $IR_i$,

$$ V(x)\simeq IR_i+IR_f\left[\frac{(1-s)^2}{2}-\frac16\right]. $$

At the front the bracket is $1/2-1/6=1/3$. At the far end it is $-1/6$. To first order in $\varepsilon$, a voltage probe at the far end would therefore read $R_i-R_f/6$ when divided by $I$, and the drop along the film is $IR_f/2$. The fractions $1/3$, $-1/6$ and $1/2$ belong to three different measurements on one contact.

## 5. Two bounds that hold for every length

An expansion says what happens as $\varepsilon\to0$. Energy arguments give bounds at finite $\varepsilon$. Use $j=i/I$ and $v=V/(IR_i)$ as functions of $s$, with primes now meaning $d/ds$. The equations of section 2 become

$$ v'=-\varepsilon j,\qquad j'=-v,\qquad j(0)=1,\quad j(1)=0, $$

and $R/R_i=v(0)$.

**Upper bound.** The dissipated power divided by $I^2R_i$ is

$$ E[j]=\int_0^1(\varepsilon j^2+j'^2)\,ds . $$

For the true current $j''=-v'=\varepsilon j$, so the integrand is $jj''+j'^2=(jj')'$. Hence $E[j]=-j'(0)=v(0)=R/R_i$. Now add any $w$ with $w(0)=w(1)=0$:

$$ E[j+w]=E[j]+2\int_0^1(\varepsilon jw+j'w')\,ds+\int_0^1(\varepsilon w^2+w'^2)\,ds . $$

Integration by parts gives $\int j'w'\,ds=-\int j''w\,ds=-\varepsilon\int jw\,ds$, so the middle term vanishes. The last is positive unless $w=0$. The true current thus gives the least power. The trial $1-s$ meets both end conditions but is not the solution, since its second derivative is zero. Its power is $\varepsilon/3+1$, and so

$$ R<R_i\left(1+\frac{\varepsilon}{3}\right)=R_i+\frac{R_f}{3}. $$

This also explains why the crude assumption of section 1 works well: near a minimum, an error of order $\varepsilon$ in the current changes the power in second order.

**Lower bound.** Take instead

$$ F[v]=2v(0)-\int_0^1\left(\frac{v'^2}{\varepsilon}+v^2\right)ds . $$

The true potential obeys $v''=\varepsilon v$, $v'(0)=-\varepsilon$, $v'(1)=0$. Integrating by parts,

$$ \int_0^1\frac{v'^2}{\varepsilon}ds=\left[\frac{vv'}{\varepsilon}\right]_0^1-\int_0^1v^2ds=v(0)-\int_0^1v^2ds, $$

so $F[v]=2v(0)-v(0)=R/R_i$. For a change $w$, the terms linear in $w$ are $2w(0)-2\int(v'w'/\varepsilon+vw)\,ds$. The same integration by parts gives $\int v'w'/\varepsilon\,ds=w(0)-\int vw\,ds$, and they cancel. What is left is $-\int(w'^2/\varepsilon+w^2)\,ds$, which is negative unless $w=0$. Every trial other than the solution gives a value below $R/R_i$.

Use the first-order potential of section 4, $v=1+\varepsilon\,[(1-s)^2/2-1/6]$. It has $v''=\varepsilon$ rather than $\varepsilon v$, so it is not the solution. Its pieces are

$$ 2v(0)=2+\frac{2\varepsilon}{3},\qquad
\int_0^1\frac{v'^2}{\varepsilon}ds=\varepsilon\int_0^1(1-s)^2ds=\frac\varepsilon3, $$

$$ \int_0^1v^2ds=1+\varepsilon^2\left(\frac1{20}-\frac1{18}+\frac1{36}\right)=1+\frac{\varepsilon^2}{45}. $$

The term linear in $\varepsilon$ is absent from the last line because the bracket has zero mean. Collecting,

$$ R_i\left(1+\frac\varepsilon3-\frac{\varepsilon^2}{45}\right)<R<R_i\left(1+\frac\varepsilon3\right). $$

The short formula overestimates $R$, by less than $R_i\varepsilon^2/45$, for any $L$ in this model.

## 6. Feeding from both edges, and long contacts

**Both edges.** Let $I/2$ enter at each edge. By symmetry no current crosses the middle, so the pad acts as two contacts of length $L/2$. Halving the length doubles the interface resistance and halves the film resistance. Each half has

$$ 2R_i+\frac13\,\frac{R_f}{2}=2R_i+\frac{R_f}{6}, $$

and the two in parallel give $R_i+R_f/12$. The one third is tied to one-sided feeding.

**Long contact.** For $L\gg L_T$, $\coth z\to1$ and $R\to R_sL_T/W$. Current leaves mostly within a few $L_T$ of the front, and more metal brings almost no gain. The short formula fails here: $\rho_c/(WL)+R_sL/(3W)$ has zero slope at $L=\sqrt3\,L_T$ and rises beyond it, while the full $R$ keeps falling toward its limit. The minimum in the short formula is therefore no optimum length for a contact.

## 7. A worked contact

Take $\rho_c=10^{-7}\ \Omega\,$cm², film resistivity $\rho_s=8\times10^{-4}\ \Omega\,$cm, conducting thickness $t=20$ nm, $L=100$ nm, $W=1000$ nm and $I=50$ µA. Then

$$ R_s=\frac{\rho_s}{t}=\frac{8\times10^{-4}}{2\times10^{-6}}=400\ \Omega/\text{square}, $$

$$ L_T=\sqrt{\frac{10^{-7}}{400}}\ \text{cm}=158\ \text{nm}, $$

$$ R_i=\frac{10^{-7}}{10^{-4}\times10^{-5}}=100\ \Omega,\qquad R_f=400\times\frac{100}{1000}=40\ \Omega . $$

So $\varepsilon=0.40$, and the short formula gives $100+13.33=113.33\ \Omega$. The full formula gives $112.99\ \Omega$, between the bounds $112.98$ and $113.33\ \Omega$. The short formula is high by 0.30 % of the full value, although $L/L_T=0.63$ is not very small. The reason is the factor $1/45$: the next term is $-100\times0.16/45=-0.36\ \Omega$.

As a test that does not use the differential equation's solution, the contact was cut into 1000 segments, each with its film and interface resistors, and Kirchhoff's current law was solved. This ladder also gives $112.99\ \Omega$. Its potentials are 5.65 mV at the front, 5.00 mV on average and 4.68 mV at the far end. The first-order values are $5+2/3=5.67$ mV and $5-1/3=4.67$ mV, since $IR_f=2$ mV. The interface current density at the front is 1.21 times that at the far end, so the current is only roughly uniform. Even so, the interface power divided by $I^2$ is $100.33\ \Omega$, close to $R_i$. The film contributes $12.66\ \Omega$, somewhat less than $R_f/3$.

With the same pad fed from both edges, the ladder gives $103.31\ \Omega$ and $R_i+R_f/12$ gives $103.33\ \Omega$.

Changing $L$ alone gives:

| $L$ (nm) | short formula (Ω) | full formula (Ω) |
|---|---|---|
| 50 | 206.67 | 206.62 |
| 100 | 113.33 | 112.99 |
| 200 | 76.67 | 74.20 |
| 400 | 78.33 | 64.05 |

The long-contact limit is $63.25\ \Omega$. The short formula is 1 % above the full one at $L=0.88\,L_T$, here 139 nm.

**Finding $\rho_c$ from data.** Multiplying the short formula by $WL$ gives

$$ RWL\simeq\rho_c+\frac{R_sL^2}{3}. $$

For short contacts of several lengths with equal $\rho_c$ and $R_s$, fed from one edge, a plot of $RWL$ against $L^2$ has an intercept close to $\rho_c$ and a slope close to $R_s/3$. The slope is the less accurate of the two: the next term of the series lowers the local slope by a fraction $2\varepsilon/15$, about 5 % at $\varepsilon=0.4$. A straight line fitted through that contact and shorter ones has its slope lowered by less. Here $R$ is still $V(0)/I$, so the resistance of the film and leads outside the contact must first be subtracted from a measured value. Taking $RWL$ itself for $\rho_c$ would give $1.13\times10^{-7}\ \Omega\,$cm² in the example, 13 % too high.

## 8. What the model leaves out

**Film thickness.** Current must also flow upward to the interface. Let $y$ be the height above the insulating floor of the film. Under uniform extraction the vertical current density is $Jy/t$, so the potential is $\phi(0)-\rho_sJy^2/(2t)$. Its value at the surface lies $\rho_sJt/2$ below the floor value, and its mean over the thickness lies $\rho_sJt/6$ below. The surface is thus $\rho_sJt/3$ below the mean, which adds

$$ \frac{\rho_st}{3WL}=0.53\ \Omega . $$

This ignores the contact's edges. A two-dimensional solution on a 0.5 nm grid, with the film continuing 60 nm beyond each edge, adds $0.51\ \Omega$. The effect is small because $\rho_c/(\rho_st)=L_T^2/t^2=62.5$ is large.

**Metal resistance.** If the metal has sheet resistance $R_m$ and its current is collected at $x=L$, the metal current grows roughly as $Is$. Its heat adds $R_mL/(3W)$ to the resistance between the front of the film and the far end of the metal. For $R_m=7.5\ \Omega$/square this is $0.25\ \Omega$; a ladder with two resistive rails gives $0.26\ \Omega$.

**The real case.** The parameters lie in the regime of nickel silicide on heavily doped n-type silicon. They are rough typical values, as are the donor density of $10^{20}$ cm⁻³ and barrier of 0.65 eV used below. The $\rho_c$ is at the high end for modern contacts. Scaled transistors aim near $10^{-9}\ \Omega\,$cm², and with $R_s$ fixed $L_T$ would then be 16 nm. A 100 nm contact would be long, and the film no longer thin compared with $L_T$, so neither the short formula nor the one-dimensional model would apply. The film under the metal need not be the same as the film beside it, which is why $R_s$ was defined under the contact. The barrier alone depletes about 3 nm of silicon. If 20 nm remain conducting, the film outside has $347\ \Omega$/square at equal resistivity, and using that value would lower $R_f/3$ by $1.8\ \Omega$. Silicon consumed by the silicide changes $R_s$ further.

**The interface law.** A semiclassical tunnelling estimate, with a parabolic barrier and no image lowering, gives $\rho_c\approx6\times10^{-8}\ \Omega\,$cm², the same size as the value chosen. It serves here for sizes only and is good to a factor of two or three. The field at the interface is about 5 MV/cm, so image lowering takes about 0.24 eV off the barrier top and brings the estimate to $3\times10^{-8}\ \Omega\,$cm². A self-consistent band profile in place of the parabola raises it to $8\times10^{-8}\ \Omega\,$cm², and a two-band decay constant or a full wave transmission gives about $2.5\times10^{-8}\ \Omega\,$cm². The donors are about 2 nm apart, comparable with the depleted width, so any smooth barrier is itself rough. The percentages below belong to the parabolic model. Over these variants the heavy-valley share ranges from 0.1 to 0.4 %, the bias change from 1.2 to 2.5 % and the temperature fall from 9 to 15 %, with the signs unchanged.

- *Regime.* The Fermi level is 0.065 eV above the band edge, against a thermal energy of 0.026 eV, so the film is moderately degenerate. The tunnelling energy $E_{00}$, which sets how fast transmission falls below the barrier top, is 0.125 eV for the light mass.
- *Anisotropic mass.* For a (001) surface, the valleys with the heavy mass along the current carry 0.2 % of the conductance.
- *Bias.* At the front potential $\rho_c$ changes by about 1.5 %. This was computed for electrons passing from film to metal, where $\rho_c$ rises. For the direction of $I$ used here the change has the opposite sign, to leading order in the voltage.
- *Temperature.* From 300 to 400 K, at fixed donor density and barrier, $\rho_c$ falls by about 15 %. For this contact that is about $15\ \Omega$ in $R_i$, comparable with the film term $R_f/3$.

**Transport in the film.** The field at the front edge is 200 V/cm, far below the roughly $10^4$ V/cm at which drift velocity in lightly doped silicon departs strongly from proportionality. At the mobility of this film, about 80 cm²/Vs, the corresponding scale is nearer $10^5$ V/cm. The mean free path is roughly 3 to 4 nm, shorter than the film thickness but not negligible beside it. Surface scattering may therefore raise $R_s$ above $\rho_s/t$, another reason to use the sheet resistance that belongs to the film under the contact.

The labelled values are collected in the numerical output below.

## Numbers as computed

```
contact resistivity rho_c = 1.0e-07 ohm cm2
film resistivity = 8.0e-04 ohm cm
film thickness = 20 nm
contact length L = 100 nm
contact width W = 1000 nm
current = 50 uA
sheet resistance Rs = 400.0 ohm/square
transfer length LT = 158.11 nm
L/LT = 0.6325, eps = 0.4000
interface resistance Ri = 100.000 ohm
film resistance Rf = 40.000 ohm, one third = 13.333 ohm
short formula Ri+Rf/3 = 113.333 ohm
full one-dimensional formula = 112.991 ohm
resistor ladder = 112.991 ohm
next term -Ri eps^2/45 = -0.356 ohm
lower bound = 112.978 ohm
short formula error = 0.303 %
front potential = 5.650 mV
mean potential = 5.000 mV
far-end potential = 4.682 mV
front/far-end interface current density = 1.2068
film power / I^2 = 12.661 ohm
interface power / I^2 = 100.330 ohm
fed from both edges: ladder = 103.311 ohm
fed from both edges: Ri+Rf/12 = 103.333 ohm
L = 50 nm: short = 206.667 ohm, full = 206.623 ohm
L = 200 nm: short = 76.667 ohm, full = 74.196 ohm
L = 400 nm: short = 78.333 ohm, full = 64.054 ohm
long-contact limit Rs LT/W = 63.246 ohm
1 % error at L = 139.3 nm, L/LT = 0.881
2D flow adds (network) = 0.509 ohm
2D flow, vertical estimate = 0.533 ohm
2D flow, estimate with edges = 0.508 ohm
metal sheet resistance (rough) = 7.5 ohm/square
metal adds (network) = 0.261 ohm
metal estimate Rm L/(3W) = 0.250 ohm
donor density (rough) = 1.0e+20 cm-3
barrier (rough) = 0.65 eV
Fermi level above band edge, 300 K = 0.065 eV
thermal energy, 300 K = 0.0259 eV
depletion width = 3.04 nm
sheet resistance outside contact = 347.2 ohm/square
error in Rf/3 if outside value used = -1.760 ohm
tunnelling energy E00, light mass = 0.125 eV
tunnelling energy E00, heavy mass = 0.057 eV
tunnelling estimate of rho_c = 5.8e-08 ohm cm2
heavy-valley share of conductance = 0.16 %
rho_c change at front potential = 1.45 %
rho_c change, 300 to 400 K = -14.7 %
film field at front edge = 200 V/cm
mobility from resistivity = 78.0 cm2/Vs
mean free path (rough) = 3.4 nm
```
